# Peak condition for thermally stimulated current from a depleted trap

## Problem

An n-type Schottky diode is held at constant reverse bias. Its depletion region, of width $W$ and area $S$, contains one kind of electron trap with uniform density $N_T$, much smaller than the donor density $N_D$. The traps are filled at a low temperature $T_0$. The diode is then heated so that $T=T_0+\beta t$, and the current in the external circuit is recorded as the traps empty.

Assume that emitted electrons are not recaptured, that emission is the same at every depth, that $W$ may be held fixed in the current formula, and that the band bending $\psi$ does not change. The trap lies at an activation energy $E>0$ below the conduction band edge, and its capture cross-section $\sigma$ is constant.

(a) Show that the emission rate has the form $e(T)=AT^2e^{-E/kT}$ and find $A$.

(b) Express the current through the density $n$ of filled traps.

(c) Find the condition for the current peak at $T_m$. Is there more than one peak, and does $T_m$ depend on $N_T$, $W$ or $T_0$?

(d) What fraction of the traps is still filled at the peak?

(e) Evaluate the results for a GaAs diode with the following values.

- Diode: effective mass $m^*=0.067$ electron masses, relative permittivity 12.9, barrier 0.8 eV, $N_D=10^{15}$ cm$^{-3}$, $S=0.01$ cm$^2$, reverse bias 2 V.
- Trap: $E=0.40$ eV, $\sigma=10^{-14}$ cm$^2$, $N_T=5\times10^{13}$ cm$^{-3}$, neutral when empty.
- Ramp: $\beta=0.5$ K/s from $T_0=100$ K, with all traps filled at the start.

The GaAs constants are rough typical values; the trap is a model level.

## Hints

1. In equilibrium, emission from the trap balances capture into it. Both the mean thermal speed and the effective density of band states depend on temperature.
2. An electron that leaves a trap does not send a full charge $q$ round the circuit. Use Poisson's equation at fixed band bending and let the depletion edge respond.
3. Differentiate the logarithm of the current. One part of the result falls with temperature and the other rises.
4. For the remaining filling, substitute $T'=T/s$ in the integral of the emission rate.

## Solution

### (a) Emission rate

Let $n_c$ be the free-electron density, $\bar v$ the mean thermal speed, and $E_c$, $E_F$ the band edge and Fermi level. In equilibrium the two rates per volume are equal:

$$e\,n=\sigma\bar v\,n_c\,(N_T-n).$$

For a non-degenerate semiconductor $n_c=N_ce^{-(E_c-E_F)/kT}$. The trap occupation obeys $(N_T-n)/n=e^{(E_c-E-E_F)/kT}$, apart from a constant degeneracy and entropy factor, which we absorb in $\sigma$. The Fermi level cancels in the product:

$$e=\sigma\bar vN_ce^{-E/kT}.$$

This rate is a property of the trap, so we use it in the depleted region too, as long as the field does not alter emission. With

$$\bar v=\left(\frac{8kT}{\pi m^*}\right)^{1/2},\qquad N_c=2\left(\frac{2\pi m^*kT}{h^2}\right)^{3/2},$$

the powers of temperature add to $T^{1/2}T^{3/2}=T^2$. The numerical factor is $2(2\pi)^{3/2}(8/\pi)^{1/2}=2\cdot2\pi\cdot\sqrt{16}=16\pi$. Hence

$$e(T)=AT^2e^{-E/kT},\qquad A=\gamma\sigma,\qquad \gamma=\frac{16\pi m^*k^2}{h^3}.$$

If capture itself needed an activation energy, that energy would add to $E$ in the exponent. This $\gamma$ holds for one isotropic parabolic valley. For several anisotropic valleys the $T^2$ law remains, but $\bar vN_c$ must be summed over the valleys: silicon gives about $6\times10^{21}$ cm$^{-2}$ s$^{-1}$ K$^{-2}$, two to eight times what the formula gives with the usual silicon masses. In GaAs, a non-parabolicity of about 0.64 eV$^{-1}$ raises $\gamma$ by 2% near 170 K and lowers the peak of part (e) by about 0.1 K.

### (b) Current

Measure depth $x_d$ from the metal and let $N(x_d)$ be the density of positive charge in units of $q$. With permittivity $\varepsilon$, the band bending in volts and the total semiconductor charge are

$$\psi=\frac q\varepsilon\int_0^W x_dN\,dx_d,\qquad Q=qS\int_0^W N\,dx_d.$$

Let emission change $N$ by a small $\delta N(x_d)$. The edge moves by $\delta W$, and since $\psi$ is fixed,

$$\int_0^W x_d\,\delta N\,dx_d+WN(W)\,\delta W=0.$$

Solve for $N(W)\,\delta W$ and insert it in the change of $Q$:

$$\delta Q=qS\left[\int_0^W\delta N\,dx_d+N(W)\,\delta W\right]=qS\int_0^W\left(1-\frac{x_d}{W}\right)\delta N\,dx_d.$$

A trap next to the metal contributes a full charge, one at an abrupt edge none; the electron tail that smooths a real edge leaves a weight of about 0.03 at $x_d=W$ for the diode of part (e). Losing an electron raises the positive charge, so $\delta N=-\delta n$ and $dN/dt=en$. Uniform emission has the average weight $1/2$:

$$I=\frac{qSW}{2}\,e(T)\,n.$$

This is a magnitude; the current flows in the reverse direction of the diode. The formula already contains the first-order motion of the edge. What it drops is the change of the prefactor $W$ during the ramp, which Variation 2 restores.

### (c) Peak condition

Without recapture, $dn/dt=-en$. Since $dT=\beta\,dt$,

$$\frac{dn}{dT}=-\frac{e(T)}{\beta}\,n.$$

The logarithm of the current is $\ln I=\text{const}+2\ln T-E/kT+\ln n$, so

$$\frac{d\ln I}{dT}=\frac2T+\frac{E}{kT^2}-\frac{e(T)}{\beta}.$$

The term $2/T$ comes from the quadratic prefactor. Setting the derivative to zero gives

$$\boxed{e(T_m)=AT_m^2e^{-E/kT_m}=\frac{\beta(E+2kT_m)}{kT_m^2}}$$

With $x=E/kT_m$, the right side is $\beta(x+2)/T_m$, and the condition can also be written

$$\beta=\frac{AT_m^3e^{-x}}{x+2}.$$

As $T$ runs from zero to infinity, $2/T+E/kT^2$ falls steadily from infinity to zero, while $e/\beta$ rises steadily from zero to infinity. They cross once. The derivative of $\ln I$ is positive below the crossing and negative above it, so the crossing is the single maximum.

The condition contains neither $N_T$, $W$ nor $S$: these scale the height of the curve. It does not contain $T_0$ either, provided $T_0<T_m$. If heating starts at or above $T_m$, the current falls from the beginning and there is no interior peak.

Physically, the peak marks the temperature at which the supply of filled traps shrinks as fast, in relative terms, as the emission rate grows.

For hand calculation, solve the condition for the exponential and take the logarithm:

$$T_{\rm new}=\frac{E}{k\ln L},\qquad L=\frac{AkT^4}{\beta(E+2kT)}.$$

To see how fast this converges, note that

$$\frac{d\ln L}{d\ln T}=4-\frac{2kT}{E+2kT}=4-\frac{2}{x+2}.$$

At the root $\ln L=x$, so a small error is multiplied by $-[4-2/(x+2)]/x$ in each pass. For $x$ well above 4 the iteration converges, with errors of alternating sign.

### (d) Remaining filling

Emission at $T_0$ is negligible here, so the lower limit of the integral may be set to zero. With $T'=T_m/s$ and $dT'=-T_m\,ds/s^2$,

$$\int_0^{T_m}T'^2e^{-E/kT'}dT'=T_m^3\int_1^\infty\frac{e^{-xs}}{s^4}ds=T_m^3E_4(x),$$

where $E_j(x)=\int_1^\infty s^{-j}e^{-xs}ds$ is the exponential integral. Therefore $n(T_m)/N_T=\exp[-AT_m^3E_4(x)/\beta]$. The peak condition gives $AT_m^3/\beta=(x+2)e^x$, so

$$f\equiv\frac{n(T_m)}{N_T}=\exp\left[-(x+2)e^xE_4(x)\right].$$

For such a cold start the fraction depends on $x$ alone. A start close to $T_m$ leaves more traps filled, and the bounds below no longer apply: $T_0=165$ K gives 0.55 for the diode of part (e). To bound it, integrate $E_j$ by parts:

$$jE_{j+1}=e^{-x}-xE_j.$$

Because $s>1$ inside the integral, $E_{j+1}<E_j$. Taking $j=4$ gives $e^{-x}-xE_4=4E_5<4E_4$, so $E_4>e^{-x}/(x+4)$. Taking $j=3$ gives $3E_4=e^{-x}-xE_3<e^{-x}-xE_4$, so $E_4<e^{-x}/(x+3)$. Together,

$$\exp\left(-\frac{x+2}{x+3}\right)<f<\exp\left(-\frac{x+2}{x+4}\right).$$

Both bounds exceed $1/e$ and approach it for large $x$. The peak therefore comes after somewhat less than a fraction $1-1/e$ of the traps has emptied. Its height is

$$I_m=\frac{qSWN_T}{2}\,\frac{\beta(x+2)}{T_m}\,f.$$

### (e) Numbers for the GaAs diode

The effective mass gives $\gamma=2.01\times10^{20}$ cm$^{-2}$ s$^{-1}$ K$^{-2}$, hence $A=2.01\times10^6$ s$^{-1}$ K$^{-2}$. Starting the iteration at 150 K gives 173.56, 169.92, 170.44 and 170.36 K. The errors alternate and shrink about sevenfold per pass, as expected from $[4-2/(x+2)]/x\approx0.14$. The root is

$$T_m=170.37\text{ K},\qquad kT_m=14.68\text{ meV},\qquad x=27.245.$$

Direct integration of the rate equation also puts the maximum at 170.37 K. Omitting the $2kT_m$ term from the peak condition, with the same $A$, would give 169.99 K, about 0.4 K too low.

The emission rate at the peak is

$$e(T_m)=\frac{0.5\times29.245}{170.37}=0.0858\text{ s}^{-1}.$$

The exponent in $f$ is 0.9396, so $f=0.391$, between the bounds 0.380 and 0.392. The integrated rate equation gives the same 0.391.

At $T_m$ the bulk Fermi level lies 0.077 eV below the band edge if the free-electron density is taken as $N_D$; with the filled traps subtracted it is 0.078 eV. The band bending is thus $0.8-0.077+2=2.723$ V, and $W=\sqrt{2\varepsilon\psi/(qN_D)}=1970$ nm. The total external charge is $qSWN_T/2=7.89$ pC, and

$$I_m=7.89\times0.0858\times0.391=0.265\text{ pA}.$$

### How far the neglected effects move these numbers

**Field-assisted emission.** The field is largest at the metal, 0.0276 MV/cm, about 10% of the avalanche breakdown field, which is roughly 0.3 MV/cm at this doping (the ratio of 7% in the numerical output uses 0.4 MV/cm, a value that suits $10^{16}$ cm$^{-3}$). It still lets electrons tunnel out after partial thermal excitation. An electron at energy $zkT$ below the band edge sees a triangular barrier. A semiclassical estimate of the enhancement at field $F$ is

$$1+\int_0^{E/kT}e^{z-Kz^{3/2}}dz,\qquad K=\frac{4\sqrt{2m^*}(kT)^{3/2}}{3q\hbar F}.$$

It gives 2.79 at the maximum field. It may overstate weak-field enhancement, because it gives full weight to energies just below the band edge, where semiclassical transmission is unreliable. A second estimate keeps just the largest value of the exponential: the exponent peaks at $z=(2/3K)^2$ with value $4/(27K^2)$, which gives a factor of 1.12. Summed over all depths with the weight $1-x_d/W$, the two estimates lower $T_m$ by 4.35 K and 0.35 K. They show the uncertainty; they are not strict bounds. For a short-range trap coupled equally to all band states, the Boltzmann-weighted density of states in a uniform field grows by exactly $e^{4/(27K^2)}$, which is the smaller figure. That model leaves out lattice relaxation. A deep trap emits by absorbing many phonons, and the phonon line shape changes the weight of final states below the band edge. With one phonon mode of 20 to 34 meV and a relaxation energy of 0.07 to 0.2 eV, the factor at the maximum field is 1.35 to 2.0 and $T_m$ falls by 0.9 to 2.2 K; a relaxation energy of 0.6 eV gives 1.07 and 0.2 K. The size of the effect thus depends on the particular trap.

If the empty trap were positively charged, its Coulomb barrier would be lowered by $\sqrt{qF/\pi\varepsilon}$ volts (the Poole-Frenkel effect). This full lowering holds only along the field direction. Applied to all emission it would lower $T_m$ by 11.4 K; averaged over emission directions the shift is about 5.4 K. Either is large, which is why the charge state of the trap was specified.

**Traps that do not take part.** Near the depletion edge the trap level lies below the Fermi level and stays filled. The bending at distance $\lambda$ from the edge is $\psi(\lambda/W)^2$. Setting it to the energy difference $0.400-0.077$ eV, divided by $q$, gives $\lambda=679$ nm. This is a third of $W$, but these traps have small weights, and the current is multiplied by $1-(\lambda/W)^2=0.88$. These lengths use $N_D$ throughout. Counting the negative charge of the filled traps gives $\lambda\approx696$ nm and $W\approx2000$ nm; the factor stays 0.88, or 0.89 to 0.90 when the wider $W$ is also put in the prefactor.

If the traps are filled at zero bias instead of near flat band, a layer next to the metal also stays empty. With the equilibrium boundary for $T_m$, which applies when the diode is cooled at zero bias through the emission range, the two losses together leave a factor of 0.57, or about 0.15 pA. A filling pulse at 100 K does not reach equilibrium, because emission there is negligible and the filled layer is set by capture from the electron tail during the pulse. The factor then depends on the fill time: about 0.33 for 1 ms, 0.40 for 1 s and 0.44 for 100 s. With sharp layer boundaries held at their positions for $T_m$ and emission the same at every depth, the peak temperature does not move. With field-assisted emission the layers matter: removing the edge layer changes the two tunnelling shifts from 4.35 and 0.35 K to 4.60 and 0.39 K, and removing both layers changes them to 4.03 and 0.28 K.

**Changing band bending.** The Fermi depth $kT\ln(N_c/N_D)$ grows with temperature. For a fixed barrier, $\psi$ therefore falls at $76.7/170.4+1.5\times0.0862=0.58$ mV/K, where 0.0862 meV/K is $k$. The donor charge is $qSWN_D=2\times7.89\times20=316$ pC, so the capacitance is $316/(2\times2.723)=58$ pF. The resulting displacement current is $58\text{ pF}\times0.58\text{ mV/K}\times0.5\text{ K/s}=0.017$ pA, about 6% of $I_m$ and opposite in sign. This is an order of magnitude only. Replacing $\psi$ by $\psi-kT/q$ for the electron tail raises it to 0.019 pA. A barrier that shrank with the GaAs gap would raise it to roughly 0.03 pA, while a permittivity rising by about $10^{-4}$ per kelvin would remove roughly 0.01 pA.

**Recapture and leakage.** With a rough drift speed of $10^7$ cm/s, an electron crossing the region with all traps empty is recaptured with probability $3\times10^{-4}$. This estimate fails close to the edge, where the field vanishes. The image force lowers the contact barrier by $\sqrt{qF/4\pi\varepsilon}$ volts, which is 0.018 V at the maximum field. Ideal thermionic leakage over this lowered barrier is $1.7\times10^{-8}$ pA at $T_m$. The doping-related tunnelling energy of the contact, $\tfrac12q\hbar\sqrt{N_D/m^*\varepsilon}$, is only 0.63 meV. Under reverse bias, however, the relevant scale is set by the field: $(q^2F^2\hbar^2/2m^*)^{1/3}=16$ meV, comparable with $kT_m$. Quantum transmission through the image-lowered barrier carries about a third of the leakage below the barrier top, while reflection reduces the total to roughly a quarter to a half of the ideal figure, depending on how the metal is modelled. The leakage stays of order $10^{-8}$ pA, negligible beside $I_m$.

### Comparison with a real diode

The trap energy and cross-section lie in the range of mid-depth electron traps in GaAs, and the doping is that of a lightly doped layer. Many devices are doped more heavily. At fixed band bending the maximum field grows as $\sqrt{N_D}$, so the assumption of field-free emission then becomes worse. Already here it may cost several kelvin. To convert this into energy, hold $A$ and $\beta$ fixed and differentiate $\ln\beta=\ln A+3\ln T_m-x-\ln(x+2)$. This gives $dx/d\ln T_m=3(x+2)/(x+3)$. Since $E=kT_mx$,

$$\frac{dE}{dT_m}=k\left[x+\frac{3(x+2)}{x+3}\right]=2.6\text{ meV/K}.$$

If $A$ were known, a downward shift of 4.35 K would thus make $E$ appear about 11 meV too low. The heating-rate method of Variation 1, where $A$ is unknown, responds differently: its fourth-power slope falls by about 14 meV with the first tunnelling estimate and by about 3 meV with the second. Real diodes can also leak at their edges and through defects, which the ideal leakage figure omits. For a current below a picoampere, such leakage has to be checked separately.

## Variation 1: several heating rates

*The cross-section is unknown. How can $E$ be found from the peak temperatures at different heating rates?*

First find how the peak moves. Since $x\propto1/T_m$, we have $dx/d\ln T_m=-x$. Differentiating the logarithm of $\beta=AT_m^3e^{-x}/(x+2)$ gives

$$\frac{d\ln\beta}{d\ln T_m}=3+x+\frac{x}{x+2}=x+4-\frac2{x+2}.$$

Hence $dT_m/d\ln\beta=T_m/[x+4-2/(x+2)]=5.46$ K for the diode above. Faster heating moves the peak upward, because the traps have less time to empty at each temperature.

Now put $u=1/kT_m$. The peak condition becomes

$$\ln\frac{T_m^4}{\beta}=Eu+\ln\left(E+\frac2u\right)-\ln(Ak).$$

Its slope against $u$ is

$$E-\frac{2/u^2}{E+2/u}=E-\frac{2kT_m}{x+2}.$$

The correction is $29.4/29.2=1.0$ meV. If $T_m^2/\beta$ is plotted instead, we subtract $2\ln T_m=-2\ln u+\text{const}$, which adds $2/u=2kT_m$ to the slope:

$$E-\frac{2kT_m}{x+2}+2kT_m=E+2kT_m\,\frac{x+1}{x+2}.$$

The integrated rate equation puts the peaks at 166.66, 170.37 and 174.24 K for 0.25, 0.5 and 1 K/s. The slopes between the two outer points are 0.399 eV for the fourth-power plot and 0.428 eV for the second-power plot, as the formulas predict. In this model the second choice overestimates $E$ by 28 meV, or 7%. Once $E$ is known, the peak condition gives $A$, and $\sigma=A/\gamma$, which still contains the degeneracy and entropy factor of part (a). The result depends exponentially on $E$: the uncorrected fourth-power slope makes $\sigma$ 7% too small, and the second-power slope makes it about seven times too large.

The method needs an accurate diode temperature. An offset of 1 K common to all rates already shifts the fourth-power slope by 5 meV. A thermal lag that grows with $\beta$ is worse: if the diode lags the sensor by 1 s, the slope falls by 38 meV.

## Variation 2: letting the depletion width change

*Keep $\psi$ fixed and all traps active, but let $W$ follow the emptying of the traps. How far does the peak move?*

The traps are neutral when empty and negative when filled, so the net positive density is $N_D-n$. Then $W(n)=\sqrt{2\varepsilon\psi/[q(N_D-n)]}$, and the semiconductor charge is

$$Q=qS(N_D-n)W(n)=S\sqrt{2q\varepsilon\psi(N_D-n)}.$$

Differentiate, using $-dn/dt=en$, and let $W$ now denote the width with empty traps:

$$I=\frac{dQ}{dt}=\frac{qSW}{2}\,\frac{en}{\sqrt{1-\nu}},\qquad \nu=\frac n{N_D}.$$

The factor $1/\sqrt{1-\nu}$ is largest at the start, so it favours lower temperatures. It adds to $d\ln I/dT$ the term

$$\frac{1}{2(1-\nu)}\frac{d\nu}{dT}=-\frac e\beta\,\frac{\nu}{2(1-\nu)}.$$

At the original peak $e/\beta=(x+2)/T_m$. To find the shift we also need the second derivative of the original $\ln I$ there. The derivative of $E/kT^2+2/T$ is $-(2x+2)/T_m^2$, and that of $e/\beta$ is $(e/\beta)(x+2)/T_m=(x+2)^2/T_m^2$. The second derivative is therefore $-[(x+2)^2+2x+2]/T_m^2$. To first order in $\nu$ the new zero lies at

$$\delta T=-T_m\,\frac{x+2}{(x+2)^2+2x+2}\,\frac{\nu}{2(1-\nu)}.$$

Here $\nu=0.05\times0.391=0.0195$, which gives $\delta T=-0.05$ K. The full curve, computed from the integrated filling, has its peak 0.055 K lower and 1.0% higher than the fixed-width curve. For $N_T/N_D=0.05$ the fixed width is thus a much smaller source of error than field-assisted emission may be. The approximation worsens steadily as $N_T$ approaches $N_D$. In this model the peak is 0.7 K lower and 12% higher for $N_T/N_D=0.5$, and 2.0 K lower and 30% higher for 0.9, where the first-order formula gives only 1.5 K.

The values used here are collected in the numerical output below.

## Table of computed values

```
Effective mass / electron mass: 0.067
Relative permittivity: 12.9
Activation energy E: 0.4 eV
Capture cross-section: 1e-14 cm2
Donor density: 1e+15 cm^-3
Trap density: 5e+13 cm^-3
Diode area: 0.01 cm2
Reverse bias: 2 V
Schottky barrier: 0.8 eV
Heating rate: 0.5 K/s
Start temperature: 100 K
gamma: 2.01e+20 cm^-2 s^-1 K^-2
Prefactor A: 2.01e+06 s^-1 K^-2
Hand iteration 0: 150.000 K
Hand iteration 1: 173.565 K
Hand iteration 2: 169.917 K
Hand iteration 3: 170.438 K
Hand iteration 4: 170.363 K
Peak temperature, condition: 170.372 K
Peak temperature, rate equation: 170.372 K
Root if the 2kT term is dropped: 169.987 K
kTm: 14.682 meV
x = E/kTm: 27.245
Emission rate at peak: 0.08583 s^-1
Exponent (x+2) exp(x) E4(x): 0.93964
Filled fraction at peak, formula: 0.39077
Filled fraction at peak, rate equation: 0.39077
Lower, upper bound on fraction: 0.38025 , 0.39220
Fermi level below band edge at Tm: 0.07674 eV
Total band bending: 2.723 V
Depletion width: 1970.5 nm
Total external charge: 7.893 pC
Peak current: 0.2647 pA
Rate-equation peak at 0.25 K/s: 166.662 K
Rate-equation peak at 0.5 K/s: 170.372 K
Rate-equation peak at 1 K/s: 174.241 K
dTm/d ln(beta): 5.465 K
Slope of ln(Tm^4/beta) plot: 0.39900 eV
Slope of ln(Tm^2/beta) plot: 0.42836 eV
Maximum field: 0.02764 MV/cm
Max field / rough breakdown field: 0.0691
Tunnelling factor at max field, integral: 2.787
Tunnelling factor at max field, weak-field: 1.121
Peak shift, tunnelling integral: -4.35 K
Peak shift, weak-field tunnelling: -0.35 K
Peak shift if Poole-Frenkel applied: -11.37 K
Edge layer with filled traps: 678.9 nm
Current factor, edge layer: 0.881
Current factor, edge + zero-bias filling: 0.569
Peak shift, width change: -0.055 K
Current factor, width change: 1.0100
Recapture probability in transit: 3.09e-04
Thermionic leakage at Tm: 1.67e-08 pA
Contact tunnelling energy E00: 0.632 meV
```
